\section*{Fowler–Nordheim oscillations from exact Airy-function transmission through a biased oxide}

\section*{Question}

I am trying to calculate the transmission of an electron through a biased oxide in the Fowler--Nordheim regime, without using WKB. The potential is linear, so I know that the solutions are Airy functions, but I get lost in the matching.

My numbers are rough ones for a silicon/silicon dioxide/aluminium capacitor: thickness $d=5$ nm, field 10 MV/cm, barrier $\Phi=3$ eV above the electron's energy. The masses are $m_c=0.9$ (cathode), $m_{ox}=0.4$ and $m_a=1$ (anode), in free-electron masses. The electron has 0.2 eV of kinetic energy in the cathode, and the anode band floor lies $U=15$ eV below the oxide band edge at the anode.

I have read that the transmission oscillates because the electron interferes with itself between the classical turning point and the anode. Where is that in the Airy formula? And why should there be interference at all, if the electron has already got through the barrier?

\section*{Answer}

There is interference because the abrupt anode interface reflects part of the emerging wave. The turning point sends that part forward again. Both facts can be read off the Airy solution once it is written in travelling waves.

\subsection*{Model and matching}

Take one electron energy, coherent motion, no parallel momentum and a constant mass in each region. Measure energies from the electron's energy and let $F$ be the force, so that 10 MV/cm means $F=1$ eV/nm. For $0<x<d$ the oxide band edge is $w(x)=\Phi-Fx$. It crosses zero at $x_t=\Phi/F$, and the Fowler--Nordheim regime means $x_t<d$. Define
\begin{equation}
\kappa=\left(\frac{2m_{ox}F}{\hbar^2}\right)^{1/3},\qquad z=\kappa(x_t-x).
\end{equation}
The Schr\"odinger equation is $d^2\psi/dx^2=(2m_{ox}F/\hbar^2)(x_t-x)\psi=\kappa^2z\,\psi$. Since $d/dx=-\kappa\,d/dz$, it becomes $d^2\psi/dz^2=z\psi$, and
\begin{equation}
\psi=a\,\mathrm{Ai}(z)+b\,\mathrm{Bi}(z).
\end{equation}
Subscripts $0$ and $d$ mark values at $z_0=\kappa x_t$ and $z_d=-s$, with $s=\kappa(d-x_t)$. Primes are derivatives with respect to $z$.

Outside the oxide, use an incident wave of unit amplitude:
\begin{equation}
\psi=e^{ik_cx}+r_ce^{-ik_cx}\ (x<0),\qquad \psi=t\,e^{ik_a(x-d)}\ (x>d).
\end{equation}
Both $\psi$ and $(1/m)\,d\psi/dx$ are continuous. With $q_j=k_jm_{ox}/(m_j\kappa)$ for $j=c,a$, the anode conditions are
\begin{align}
a\,\mathrm{Ai}_d+b\,\mathrm{Bi}_d&=t,\\
a\,\mathrm{Ai}'_d+b\,\mathrm{Bi}'_d&=-iq_at.
\end{align}
The minus sign comes from $d/dx=-\kappa\,d/dz$. The determinant of this pair is the Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$, so Cramer's rule gives
\begin{equation}
a=\pi t(\mathrm{Bi}'_d+iq_a\mathrm{Bi}_d),\qquad
b=-\pi t(\mathrm{Ai}'_d+iq_a\mathrm{Ai}_d).
\end{equation}
At the cathode,
\begin{align}
1+r_c&=a\,\mathrm{Ai}_0+b\,\mathrm{Bi}_0,\\
1-r_c&=\frac{i}{q_c}\left(a\,\mathrm{Ai}'_0+b\,\mathrm{Bi}'_0\right).
\end{align}
Adding these removes $r_c$:
\begin{equation}
2=a\left(\mathrm{Ai}_0+\frac{i\mathrm{Ai}'_0}{q_c}\right)+b\left(\mathrm{Bi}_0+\frac{i\mathrm{Bi}'_0}{q_c}\right)=\pi t D,
\label{eq:sum}
\end{equation}
where inserting $a$ and $b$ gives
\begin{align}
D={}&(\mathrm{Bi}'_d+iq_a\mathrm{Bi}_d)\left(\mathrm{Ai}_0+\frac{i\mathrm{Ai}'_0}{q_c}\right)\nonumber\\
&-(\mathrm{Ai}'_d+iq_a\mathrm{Ai}_d)\left(\mathrm{Bi}_0+\frac{i\mathrm{Bi}'_0}{q_c}\right).
\end{align}
Transmission is a ratio of fluxes, $T=(v_a/v_c)|t|^2$ with $v_j=\hbar k_j/m_j$. Because $v_a/v_c=q_a/q_c$,
\begin{equation}
T=\frac{4q_a}{\pi^2q_c|D|^2}.
\label{eq:exact}
\end{equation}
This is exact within the model.

\subsection*{Separating the barrier from the oscillation}

For an opaque barrier, $\mathrm{Ai}_0$ is exponentially small and $\mathrm{Bi}_0$ exponentially large. Keep the second line of $D$:
\begin{equation}
|D|^2\simeq(\mathrm{Ai}_d'^2+q_a^2\mathrm{Ai}_d^2)\left(\mathrm{Bi}_0^2+\frac{\mathrm{Bi}_0'^2}{q_c^2}\right).
\end{equation}
Then $T\simeq CG$, with
\begin{equation}
C=\frac{4q_c}{\pi(q_c^2\mathrm{Bi}_0^2+\mathrm{Bi}_0'^2)},\qquad
G=\frac{q_a}{\pi(\mathrm{Ai}_d'^2+q_a^2\mathrm{Ai}_d^2)}.
\label{eq:CG}
\end{equation}
At fixed $F$, $C$ does not depend on the thickness; it contains the cathode and the forbidden region. $G$ contains the region beyond the turning point.

For large $z_0$, use $\mathrm{Bi}_0\simeq e^{B/2}/(\sqrt\pi z_0^{1/4})$ and $\mathrm{Bi}'_0\simeq z_0^{1/4}e^{B/2}/\sqrt\pi$, where
\begin{equation}
B=\frac43z_0^{3/2}=\frac{4\sqrt{2m_{ox}}\,\Phi^{3/2}}{3\hbar F}.
\end{equation}
With $v_b=\sqrt{2\Phi/m_{ox}}=\hbar\kappa\sqrt{z_0}/m_{ox}$ we have $q_c=(v_c/v_b)\sqrt{z_0}$, and therefore
\begin{equation}
C\simeq\frac{4v_cv_b}{v_c^2+v_b^2}\,e^{-B}.
\end{equation}
This is the usual Fowler--Nordheim exponential with its prefactor. The relative error of $T\simeq CG$ is of order $e^{-B}$, negligible for your barrier. If $\Phi$ were only 1 eV at the same field, the largest error would be 2.5\% for flight paths $d-x_t$ between 1 and 3 nm.

\subsection*{Where the interference is}

Beyond the turning point, introduce
\begin{equation}
W=\mathrm{Bi}+i\,\mathrm{Ai}.
\end{equation}
Its flux is proportional to $\mathrm{Im}(W^*dW/dx)=-\kappa\,\mathrm{Im}(W^*W')=\kappa/\pi>0$, by the Wronskian. So $W$ carries current towards the anode and $W^*$ carries it back. Write the oxide solution as $A(W+RW^*)$. The anode condition $\psi'=-iq_a\psi$ fixes the reflection amplitude:
\begin{equation}
R=-\frac{W'_d+iq_aW_d}{N},\qquad N=W_d'^{*}+iq_aW_d^*.
\end{equation}

What does the turning point do to the returning wave? The solution that decays into the barrier is $\mathrm{Ai}=(W-W^*)/2i$. A returning $W^*$ is thus accompanied by $-W$: total reflection with a change of sign, if the exponentially weak leakage back to the cathode is ignored.

The cathode supplies the source. In the opaque limit, equation (\ref{eq:sum}) reduces to $b=2/(\mathrm{Bi}_0+i\mathrm{Bi}'_0/q_c)$, independent of the anode as long as $|1+R|\gg e^{-B}$; since $a/b=i(1-R)/(1+R)$, only an almost totally reflecting anode at resonance violates this. The coefficient of $\mathrm{Bi}$ in $A(W+RW^*)$ is $A(1+R)$, so
\begin{equation}
A=\frac{b}{1+R}=b\,(1-R+R^2-\cdots).
\end{equation}
The first term is the wave that has just emerged. Each later term has made one more round trip, with factor $R$ from the anode and $-1$ from the turning point. The anode passes a fraction $1-|R|^2$ of the flux, so relative to an anode with $R=0$ the transmission is multiplied by
\begin{equation}
\frac{1-|R|^2}{|1+R|^2}.
\label{eq:loop}
\end{equation}
With $R=0$, the flux carried by $bW$ divided by the incident flux is $|b|^2/(\pi q_c)=C$. Thus $C$ is the transmission into a reflectionless anode.

To see that (\ref{eq:loop}) is the Airy factor $G$, use $W^*-W=-2i\mathrm{Ai}$:
\begin{align}
1+R&=\frac{(W_d'^*-W_d')+iq_a(W_d^*-W_d)}{N}
=\frac{-2i(\mathrm{Ai}'_d+iq_a\mathrm{Ai}_d)}{N},\\
1-|R|^2&=\frac{|N|^2-|W'_d+iq_aW_d|^2}{|N|^2}
=\frac{4q_a\,\mathrm{Im}(W_d'^*W_d)}{|N|^2}=\frac{4q_a}{\pi|N|^2}.
\end{align}
In the second line the squared moduli cancel, the cross terms add, and $\mathrm{Im}(W'^*W)=\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$. Dividing by $|1+R|^2$ cancels $|N|^2$ and leaves $G$ of (\ref{eq:CG}). The Airy denominator is the resummed series of bounces.

\subsection*{The phase rule}

The local wave number at flight distance $x-x_t$ is $k=\kappa\sqrt{\kappa(x-x_t)}$. The one-way phase is
\begin{equation}
\zeta=\int_{x_t}^{d}k\,dx=\frac23s^{3/2}.
\end{equation}
For large $s$, put $\theta=\zeta+\pi/4$. Then $\mathrm{Ai}_d\simeq\pi^{-1/2}s^{-1/4}\sin\theta$ and $\mathrm{Ai}'_d\simeq-\pi^{-1/2}s^{1/4}\cos\theta$. Let $\rho=v_a/v_d$, where $v_d=\hbar\kappa\sqrt s/m_{ox}$ is the oxide velocity at the anode; then $q_a=\rho\sqrt s$. Substitution in $G$ cancels $\sqrt s$:
\begin{equation}
G\simeq\frac{\rho}{\cos^2\theta+\rho^2\sin^2\theta}.
\label{eq:G}
\end{equation}
In the same limit $W'_d\simeq-i\sqrt s\,W_d$, so
\begin{equation}
R\simeq r\,e^{2i\theta},\qquad r=\frac{1-\rho}{1+\rho}=\frac{v_d-v_a}{v_d+v_a}.
\end{equation}
One round trip gives $-R=r\,e^{i(2\zeta-\pi/2)}$: the path out and back, a turning-point phase of $-\pi/2$, and the step reflection $r$.

For $\rho>1$, $r$ is negative and adds another $\pi$. Maxima $G\simeq\rho$ occur at $\zeta+\pi/4=n\pi$, and minima $G\simeq1/\rho$ halfway between. For $\rho<1$ they change places. For $\rho=1$ the velocities match, $r=0$, and the oscillation vanishes at this order even though the turning point is still there. Close to $d=x_t$, $s$ is small and (\ref{eq:G}) fails; use (\ref{eq:CG}) there.

\subsection*{Your numbers}

With $\hbar^2/m_e=0.0762$ eV\,nm$^2$,
\begin{equation}
\kappa=\left(\frac{2\times0.4\times1}{0.0762}\right)^{1/3}=2.190\ \mathrm{nm}^{-1}.
\end{equation}
The turning point is at 3 nm and the flight path is 2 nm, so $z_0=6.569$ and $z_d=-4.379$. Also $q_c=0.441$ and $q_a=3.859$. Equation (\ref{eq:CG}) gives
\begin{equation}
T=CG=(1.212\times10^{-10})(1.059)=1.283\times10^{-10}.
\end{equation}
Equation (\ref{eq:exact}) and a direct numerical integration of the Schr\"odinger equation both give $1.283\times10^{-10}$. The asymptotic form of $C$, with $B=22.45$, gives $1.191\times10^{-10}$, about 2\% below the Airy value.

For the fringe, the electron reaches the anode with 2 eV in the oxide band and enters the metal with 17 eV:
\begin{equation}
\rho=\sqrt{\frac{17/1}{2/0.4}}=1.844,\quad r=-0.297,\quad \zeta=\frac23(4.379)^{3/2}=6.11.
\end{equation}
Thus $\theta/\pi=2.195$, between a maximum at 2 and a minimum at 2.5. Equation (\ref{eq:G}) gives $1.844/(0.670+3.400\times0.330)=1.03$, about 3\% below the Airy value.

In a voltage sweep $C$ rises steeply with field, so look at $T/C$. At fixed $d=5$ nm its extrema between 7.2 and 12 MV/cm are:
\begin{center}
\begin{tabular}{lccc}
 & Airy (MV/cm) & phase rule (MV/cm) & $T/C$\\
max & 7.81 & 7.80 & 2.62\\
min & 8.70 & 8.72 & 0.46\\
max & 9.64 & 9.64 & 1.92\\
min & 10.56 & 10.58 & 0.58\\
max & 11.55 & 11.55 & 1.60
\end{tabular}
\end{center}
Over this range the fringes weaken with field because $\rho$ decreases as the electron arrives faster: $\rho^2=m_{ox}(K+U)/(m_aK)$ with $K=Fd-\Phi$. With $\rho$ held at 1.844 the maxima all stay near 1.84. The value $\rho=1$ would be reached at $K=10$ eV (26 MV/cm, far above breakdown); beyond it $\rho$ tends to $\sqrt{m_{ox}/m_a}=0.63$ and the fringes return with maxima and minima exchanged.

\subsection*{Is it really the anode reflection?}

Two changes to the structure, calculated by direct integration at 10 MV/cm, separate the causes.

First, vary the thickness so that the flight path runs from 1.5 to 3 nm. The contrast $(T_{\max}-T_{\min})/(T_{\max}+T_{\min})$ is 0.60 with the abrupt anode (0.59 on the coarser thickness grid of the output). If the band edge and mass instead change gradually over 6 nm beyond $d$, it falls to 0.03, and the mean of $T/C$ is 0.996. The turning point is unchanged; the reflection has nearly gone.

Second, raise the barrier by 0.7 eV and thicken the oxide by 0.7 nm, which keeps the flight path and the arrival energy. At a path of 1.85 nm, $T$ drops by a factor $2.2\times10^{-4}$. Yet the ratio of $T$ at 1.85 nm to $T$ at 2.15 nm stays at 3.159. For the linear potential and a fixed flight path, the forbidden region sets the size of $T$, not the fringe. At fixed $d$ and $F$, a different $\Phi$ moves the turning point and so moves the fringe as well.

\subsection*{What a real capacitor does to this}

Your thickness, barrier and oxide mass are reasonable rough values for silicon dioxide. The field is high, about 0.8 of a rough breakdown field of 12 MV/cm, and the last two extrema lie closer still. The absolute $T$ is uncertain by more than an order of magnitude. Image forces, with the optical permittivity 2.15 for the oxide, 11.7 for silicon and the image planes placed 0.1 nm behind each interface, multiply it by about 4 if only the first image in each interface is kept, and by about 3 with the full series of images (fringe shift included). With the full series the factor runs from 2.3 to 4.1 as the offset goes from 0.2 to 0.05 nm. With the static oxide permittivity 3.9 and a 0.1 nm offset the factors are only 1.6 (first images) and 1.4 (full series). Two-band dispersion in a 9 eV gap, with the same band-edge mass, lowers $B$ from 22.45 to 20.05, which raises the exponential by a factor of about 11. With a local mass $m_{ox}(1-w/E_g)$, $E_g=9$ eV, the prefactor falls and $C$ rises by about 9. The same dispersion above the band edge adds 0.4 rad to $\zeta$, so at your point $T$ rises by about 5.6. A cathode mass of 0.19 along the current, at the same kinetic energy, doubles $C$. On a (100) surface, however, the valleys with that mass lie at a parallel wave vector of about 10 nm$^{-1}$, which this model sets to zero; they contribute this way only if that momentum is not conserved at the interface.

The fringe positions are also uncertain. Image forces shift the fringes by about 0.7 rad in $\zeta$ (0.8 to 0.9 rad with first images only; about half of these values with the static permittivity), and a mass of 0.5 above the band edge adds 0.7 rad, against a fringe period of $\pi$. The barrier height matters as much: at $d=5$ nm, $\Phi=2.9$ or 3.1 eV changes $\zeta$ by about $+0.45$ or $-0.45$ rad and gives $G=0.67$ or 1.80 in place of 1.06.

The fringe amplitude rests on the model of the anode. Continuity of $\psi$ and $(1/m)\,d\psi/dx$ is a choice for an oxide/metal interface, not a derived condition. If $\psi/\sqrt m$ and the logarithmic derivative of $\psi$ are continuous instead, which also conserves flux, then $\rho=4.6$ at your point, $G$ is 0.62, and the contrast of the thickness sweep is 0.92 rather than 0.60. With the original matching, $U=10$ or 5 eV gives a contrast of 0.47 or 0.23.

The coherent fringe amplitude is reduced by scattering and roughness. For a rough mean free path of 1.5 nm, the 4 nm round trip multiplies the loop amplitude by $e^{-4/(2\times1.5)}=0.26$, and the contrast in the thickness sweep falls from 0.60 to about 0.2 once the smooth one-way loss $e^{-(d-x_t)/1.5\,\mathrm{nm}}$ is divided out of the coherent $T$ (with that trend left in, the same ratio is about 0.4). The effect of thickness roughness depends on how it is averaged. For 0.2 nm rms at fixed field, the contrast falls from 0.60 to 0.17. But the electrodes are equipotentials, so patches much wider than $d$ share the voltage rather than the field. Then $K$ is fixed, $\zeta\propto d$, and over the same sweep of nominal thickness the contrast of $\langle T\rangle/\langle C\rangle$ falls only to 0.55; in a voltage sweep at 5 nm the extrema near 10 MV/cm move up by 0.1 to 0.16 MV/cm. Temperature matters less for the phase: an extra $kT$ at 300 K changes $\zeta$ by 0.12 rad, though it raises $C$ by 42\%. These values are for energy of motion normal to the interface; the same $kT$ in the plane, with in-plane mass 0.19 and parallel momentum conserved, raises $C$ by only 17\%. Scattering in the oxide therefore weakens the fringes considerably; how much roughness adds depends on its lateral scale, which this one-dimensional model does not contain. To get a current density you must still sum over the occupied cathode states. These are not the plane waves of this model: at 10 MV/cm the silicon surface field is about 3.3 MV/cm, and the electrons form a degenerate, quantised layer whose lowest level lies roughly 0.25 to 0.4 eV above the band edge (triangular-well estimate), so the prefactor of $C$ is only indicative. If all the charge sat in the lowest subband, it would be filled to 0.136 eV; conserving parallel momentum across that range spreads $\zeta$ by 0.33 rad, more than $kT$ does, and lowers the contrast from 0.60 to about 0.58. This overstates the filling: in a self-consistent Hartree estimate at 300 K (parabolic valleys, hard wall) the lowest subband holds about 70\% of the electrons, the Fermi level lies about 0.09 eV above it, and most of the rest occupy the fourfold valleys. The remaining values are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (rough Si/SiO2/Al values)
barrier 3.0 eV, anode band depth 15.0 eV
cathode kinetic energy 0.2 eV
masses cathode, oxide, anode: 0.9, 0.4, 1.0 m_e
field 10.0 MV/cm, thickness 5.0 nm
oxide voltage 5.00 V
WORKED POINT
hbar^2/m_e = 0.076200 eV nm^2
turning point 3.000 nm, flight path 2.000 nm
kappa = 2.1897 1/nm
z_0 = 6.5690, z_d = -4.3793
q_c = 0.4412, q_a = 3.8587
T exact Airy = 1.28336e-10
T direct integration = 1.28336e-10
C = 1.21182e-10, G = 1.0590
decay exponent B = 22.4486, C asymptotic = 1.1911e-10
zeta = 6.1097 rad, (zeta+pi/4)/pi = 2.1948
rho = 1.8439, r = -0.2967
|R| Airy = 0.2961, first pass 1-|R|^2 = 0.9123
EXTREMA OF T/C: field, phase rule (MV/cm); G, rho^(+1 or -1)
max 7.811, 7.795; 2.624, 2.651
min 8.700, 8.719; 0.457, 0.454
max 9.644, 9.638; 1.917, 1.922
min 10.563, 10.576; 0.576, 0.574
max 11.549, 11.546; 1.599, 1.601
TESTS OF ORIGIN (10 MV/cm, flight path 1.5 to 3 nm)
largest semiclassical error of G 3.68 %
fringe contrast, abrupt anode 0.592
fringe contrast, 6 nm graded anode 0.031
mean T/C, graded anode 0.9962
barrier +0.7 eV, same flight path: T times 2.242e-04
fringe ratio before, after: 3.15912, 3.15912
1 eV barrier: factorisation error 2.50 %
NEGLECTED EFFECTS (rough inputs)
image force, cut-off 0.1 nm: T times 3.99
image-force change of zeta 0.93 rad
two-band gap 9 eV: B = 20.05
mass 0.5 above band edge: zeta change 0.72 rad
mean free path 1.5 nm: loop amplitude x 0.264
roughness 0.2 nm rms, fixed field: contrast 0.169
kT at 300 K = 0.0259 eV
energy +kT: C times 1.420, zeta +0.119 rad
sheet density 2.16e+13 cm^-2
one-subband Fermi energy 0.136 eV
barrier shift by parallel motion -0.071 eV
cathode mass 0.19: C times 1.959
field / rough breakdown field (12 MV/cm) = 0.83
\end{verbatim}
